\section*{Why a thick cap roughly doubles a strained layer's critical thickness}

\section{What dimensions already decide}

Linear elasticity contains no length of its own. The stress at distance \(\rho\) from a straight dislocation therefore varies as \(\mu b/\rho\), where \(\mu\) is the shear modulus and \(b\) the Burgers length. Its energy density varies as \(\mu b^2/\rho^2\), so an annulus around the line holds an energy per length \(K\ln(\rho_2/\rho_1)\), with \(K\propto\mu b^2\).

Suppose that a strained layer of thickness \(h\) relaxes by forming \(N\) parallel misfit lines, and that \(h\) is the one geometrical length in the problem. The energy per length depends on \(h/r_0\), where \(r_0\ll h\) is the core cutoff. Reducing \(r_0\) by a factor \(\lambda\) uncovers an annulus of energy \(K\ln\lambda\) around every line. Hence
\begin{equation}
E=NK\ln\frac{h}{r_0}+\text{const}.
\end{equation}
The released strain energy is proportional to \(h\), because the stressed material has that thickness. With \(\Lambda\) the ratio of \(K\) to the work released per unit thickness, the balance reads
\begin{equation}
h_c=N\Lambda\left[\ln\frac{h_c}{r_0}+\text{const}\right].
\end{equation}
A bare layer needs one line. Under an infinitely thick cap a lone line has no finite energy, since nothing cuts off its far field. Two opposite lines, one at each interface, do have one. Thus \(N\) goes from 1 to 2. What remains is to find the constants, and how thick a cap must be before this argument applies.

\section{The same work for either kind of slip}

Take an isotropic half-space with Poisson ratio \(\nu\). The layer has misfit strain \(f\); the cap, of thickness \(t\), is matched to the substrate and unstressed. In the layer both in-plane strains have magnitude \(f\) and the vertical stress vanishes. Hooke's law gives \(f=(1-\nu)\sigma_0/[2\mu(1+\nu)]\), so
\begin{equation}
\sigma_0=\frac{2\mu(1+\nu)}{1-\nu}f .
\end{equation}

Relaxation proceeds by a threading arm gliding on a \(\{111\}\) plane, with normal \(\mathbf n=(1,1,1)/\sqrt3\) and \(\mathbf b=b(1,0,-1)/\sqrt2\), in the sense that relieves the misfit. This plane makes an angle \(\theta\) with the interface, \(\sin\theta=\sqrt{2/3}\), and its width inside the layer is \(R=h/\sin\theta=h\sqrt{3/2}\). The work released per unit length of travel is
\begin{equation}
W=R\,\mathbf b\cdot\boldsymbol\sigma\cdot\mathbf n
=h\sqrt{\tfrac32}\,\frac{\sigma_0 b}{\sqrt6}
=\sigma_0b_xh,\qquad b_x=\frac b2 .
\end{equation}

A dislocation is the boundary of a slipped area. If slip stops at the upper interface, the arm trails a line at each interface: a dipole. If slip continues to the surface, there is a single line, at the lower interface. The extra slip crosses an unstressed cap, so \(W\) is the same. The choice rests on the line energies, which pull the arm back.

\section{The cost of one line below a surface}

Let \(z=x+iy\) be the cross-section, with material at \(y<0\) and the line at \(z_0\), a depth \(d\) down. The line has screw component \(b_s=b/2\) and edge component \(b_e=b_x+ib_z=|b_e|e^{i\theta}\), with \(b_z=b/\sqrt2\) and \(|b_e|^2=3b^2/4\).

Plane elasticity is described by two analytic functions:
\begin{align}
2\mu(u+iv)&=(3-4\nu)\phi-z\overline{\phi'}-\overline\psi,\\
F&=\phi+z\overline{\phi'}+\overline\psi .
\end{align}
Along a cut with its normal to the left, the traction obeys \((t_x+it_y)\,ds=i\,dF\). For the line in an infinite medium take
\begin{equation}
\phi_0=\gamma\ln(z-z_0),\qquad
\psi_0=\bar\gamma\ln(z-z_0)-\frac{\gamma\bar z_0}{z-z_0}.
\end{equation}
Around the line \(F\) returns to its value, while \(2\mu(u+iv)\) gains \(2\pi i\,(4-4\nu)\gamma\). Setting this equal to \(2\mu b_e\) gives \(\gamma=-ikb_e\), with \(k=\mu/[4\pi(1-\nu)]\).

A free surface needs \(F=0\) at \(y=0\). Writing \(\bar g(z)=\overline{g(\bar z)}\), add
\begin{equation}
\phi_1=-z\bar\phi_0'-\bar\psi_0,\qquad
\psi_1=-\bar\phi_0-z\phi_1' .
\end{equation}
On the real axis \(\phi_1\) cancels \(z\overline{\phi_0'}+\overline{\psi_0}\), and \(\overline{\psi_1}\) cancels \(\phi_0+z\overline{\phi_1'}\). The new singularities lie at \(\bar z_0\), outside the material. With \(\zeta=z-z_0\) and \(w=z-\bar z_0\), substitution gives
\begin{align}
\phi_1&=-\gamma\ln w-\bar\gamma\,\zeta/w,\\
F&=2\gamma\ln\frac{|\zeta|}{|w|}+\bar\gamma\frac{\zeta}{\bar\zeta}
-\bar\gamma\frac{\zeta}{w}+(z-\bar z)\overline{\phi_1'} .
\label{eq:F}
\end{align}

Now cut along the glide plane from \(\zeta=r_0e^{i\theta}\) to the surface. As the slip grows from zero, its stress grows in proportion, hence a factor \(\tfrac12\) in the work. Since \(F=0\) at the surface, the edge energy is \(\tfrac12\mathrm{Re}(-i\bar b_eF_{\rm core})\). At the core \(w\to z_0-\bar z_0\), so \(\phi_1'\to-(\gamma+\bar\gamma)/(z_0-\bar z_0)\). The last term of \(F\) becomes \(\gamma+\bar\gamma=2kb_z\), and
\begin{equation}
F_{\rm core}=-2\gamma\ln\frac{2d}{r_0}+\bar\gamma e^{2i\theta}+2kb_z .
\end{equation}
Using \(-i\gamma=-kb_e\), \(-i\bar\gamma=k\bar b_e\) and \(\mathrm{Re}(-i\bar b_e)=-b_z\),
\begin{equation}
E_{\rm edge}=k\left[|b_e|^2\ln\frac{2d}{r_0}+\frac{|b_e|^2}{2}-b_z^2\right].
\end{equation}
The last two terms add to \(-b^2/8\).

For the screw part an opposite image at \(\bar z_0\) frees the surface. The shear force across the cut is the change of \((\mu b_s/2\pi)\ln(|\zeta|/|w|)\), from \(\ln(r_0/2d)\) at the core to zero at the surface. Half of this times \(b_s\) is \((\mu b_s^2/4\pi)\ln(2d/r_0)\). As \(\mu/4\pi=k(1-\nu)\), the logarithms combine with weight \(3/4+(1-\nu)/4=1-\nu/4\):
\begin{align}
E_1(d)&=K\left[\ln\frac{2d}{r_0}+s\right],\\
K&=\frac{\mu b^2(1-\nu/4)}{4\pi(1-\nu)},\qquad
s=-\frac{1}{8(1-\nu/4)} .
\end{align}

\section{The cost of a line at each interface}

Far below the surface only the infinite-medium fields matter. Along the glide plane \(\zeta/\bar\zeta\) is constant, so \(dF=2\gamma\,d\rho/\rho\). The edge traction times slip is \(2k|b_e|^2/\rho\); the screw adds \(\mu b_s^2/(2\pi\rho)\). Together they make \(2K/\rho\).

The upper line has the opposite Burgers vector, and the cut lies on its opposite side. The two sign changes cancel, so its stress on the cut adds:
\begin{equation}
E_2=\frac12\int_{r_0}^{R-r_0}2K\left(\frac1\rho+\frac1{R-\rho}\right)d\rho
=2K\ln\frac{R-r_0}{r_0}\simeq2K\ln\frac R{r_0}.
\end{equation}
This is the line tension at both interfaces. It stays finite because the opposite far fields cancel.

Near a surface the pair costs \(E_1(h+t)+E_1(t)\) minus the interaction of two like lines. That interaction is \(\mathrm{Re}(-i\bar b_eF)+(\mu b_s^2/2\pi)\ln(|w|/|\zeta|)\), where Eq.~\eqref{eq:F} is the field of one line evaluated at the other. It carries no factor \(\tfrac12\), because the first line's stress is already present when the second forms.

\section{Why the factor is slightly above two}

Equating work and cost gives, for the bare layer and the deeply buried one,
\begin{align}
h_1&=\Lambda\left[\ln\frac{2h_1}{r_0}+s\right],&
h_2&=2\Lambda\ln\frac{R_2}{r_0},\\
\Lambda&=\frac K{\sigma_0b_x}=\frac{b(1-\nu/4)}{4\pi(1+\nu)f}. &&
\end{align}
The larger root of each equation is meant: above it the linear work outgrows the logarithmic cost. The shear modulus has cancelled.

Take rough values typical of In\(_{0.2}\)Ga\(_{0.8}\)As in GaAs: \(f=0.014\), \(b=0.40\) nm, \(r_0=b/4=0.10\) nm, \(\mu=48.4\) GPa and \(\nu=0.236\), the last two computed from a Voigt average of rough cubic constants for GaAs. Then \(K=0.759\) nJ/m and \(\sigma_0b_x=0.439\) nJ/m per nm, so \(\Lambda=1.73\) nm. The thresholds are
\begin{align}
h_1&=1.73\times5.03\simeq8.7\ \text{nm},\\
h_2&=2\times1.73\times5.44\simeq18.8\ \text{nm}.
\end{align}
The ratio 2.17 is the number of lines, 2, times the ratio of brackets, 1.08. With \(q=h_2/h_1\) and \(B_1=h_1/\Lambda\), subtracting the brackets gives
\begin{equation}
q=2\left[1+\frac{\ln(q\sqrt{3/8})-s}{B_1}\right].
\end{equation}
As \(f\to0\), \(B_1\) grows without bound and \(q\to2\), but only logarithmically. At \(f=0.005\), with the other inputs fixed, the ratio is still 2.13.

\section{How thick is thick?}

Under a finite cap the single line remains available. Its threshold follows from
\begin{equation}
h=\Lambda\left[\ln\frac{2(h+t)}{r_0}+s\right],
\end{equation}
and the lower of the two thresholds counts. With the surface terms kept in the dipole energy:

\begin{center}
\begin{tabular}{rrrr}
cap (nm) & single (nm) & dipole (nm) & lower\(/h_1\)\\
10 & 10.1 & 17.7 & 1.17\\
100 & 13.1 & 18.8 & 1.51\\
1000 & 16.9 & 18.8 & 1.95\\
10000 & 20.9 & 18.8 & 2.17
\end{tabular}
\end{center}

Under the 10 nm cap the dipole is barely metastable: a barrier of only about 0.02 nJ/m keeps its upper line from gliding to the surface. So a cap does not by itself force a dipole. It first makes the single line dearer, by moving the surface that cuts off its far field from \(h\) to \(h+t\). The dipole takes over when \(E_1(h+t)=E_2\), that is, when \((2(h+t)/r_0)e^s=(R/r_0)^2\):
\begin{equation}
h+t=\frac{R^2}{2r_0}e^{-s}.
\end{equation}
Here \(R_2=23.1\) nm, and the crossover cap is about \(3\ \mu\)m for \(r_0=b/4\). The length is large because one logarithm must grow to match two.

A 10 nm well shows the balance. It releases 4.39 nJ/m. Bare, a line costs 3.92 nJ/m and relaxation pays. Under a 100 nm cap the single line costs 5.74 nJ/m and the dipole 7.30 nJ/m, so neither form of slip pays. This protection, against these two forms of slip only, begins when the cap is in place; during growth the bare limit applies.

The threshold concerns the first, isolated lines. It is not a bound on every way to relax: two such lines on oppositely inclined planes can attract and merge into one edge line with twice the in-plane part, and this can pay below the thresholds given here. Such a reaction needs both lines to form and meet, and is left out of the model. So is the splitting of a line into two partial dislocations joined by a stacking fault. Dense single arrays also strain the cap. Let two crossed arrays change the mean in-plane strain by \(\delta\) everywhere above the lower interface. With \(M=\sigma_0/f\), the mean-strain energy per area is \(M(f-\delta)^2h+M\delta^2t\). Its minimum satisfies \((f-\delta)h=\delta t\), or
\begin{equation}
\frac\delta f=\frac h{h+t}.
\end{equation}
For this well under 100 nm that is 9\%, with the cost of the lines left out. In a dipole array the upper lines undo the mean strain in the cap, so this limit does not arise.

\section{The model beside a real well}

Under a 100 nm cap the critical thickness in the example is 1.5 times the bare one. This factor depends on the core cutoff: with \(r_0=b\) instead of \(b/4\), the single-line equation gives 10.7 nm against a bare 5.5 nm, a factor of 1.9. The thick-cap ratio \(h_2/h_1\) is steadier than the thicknesses when the elastic constants or the cutoff change. Using GaAs's cubic elastic constants for \(K\) and the biaxial modulus, with \(s\) kept, moves the thresholds to 11.1 and 23.9 nm, up 27\% from the isotropic values, with ratio 2.16. The offset of the cubic crystal itself is nearer \(-0.10\) than \(-0.13\); using it gives 11.2 nm for the bare layer and a ratio of 2.14. Taking \(r_0=b\) instead of \(b/4\) lowers them to 5.5 and 12.7 nm, with ratio 2.30. A surface step, counted as new area of height \(b_z\) at a rough 1 J/m\(^2\), burdens the single line but not the dipole: \(h_1\) rises to 9.5 nm and the ratio falls to 1.98. The alloy's biaxial modulus is about 7\% below that of GaAs, and thermal misfit over 500 K is about 1\% of \(f\).

The crossover cap is much less secure. With \(r_0=b\), \(R_2=15.5\) nm and the crossover formula gives about 330 nm instead of 3000 nm; keeping \(R-r_0\) in place of \(R\) in \(E_2\) lowers this to about 310 nm. Lattice friction also lowers it. A friction stress \(\tau\) adds a drag \(\tau b/\sin\theta\) per unit thickness crossed by the moving arm. For the single line that thickness is \(h+t\); for the dipole it is \(h\). An assumed \(\tau=10\) MPa brings the crossover cap down from about 3000 to about 340 nm, where the threshold is 19.1 nm. This is a condition for motion, not for equilibrium. Neither condition gives a relaxation rate, which also depends on the supply and speed of threading arms. The numerical check give the remaining inputs and cap thicknesses.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Rough GaAs c11, c12, c44: 119, 54, 59 GPa
Isotropic shear modulus: 48.4 GPa; Poisson ratio: 0.236
Misfit strain: 0.014; Burgers length: 0.40 nm; r0: 0.10 nm
In-plane edge part bx: 0.200 nm; vertical part: 0.283 nm
Biaxial modulus: 156.7 GPa; misfit stress: 2.194 GPa
Work per nm of layer, sigma0*bx: 0.4388 nJ/m per nm
Line prefactor K: 0.7593 nJ/m = 4.74 eV/nm
Offset s: -0.1329; length Lambda: 1.730 nm
Critical thickness, bare h1: 8.70 nm
Critical thickness, very thick cap h2: 18.83 nm
Ratio h2/h1: 2.165
Bracket ln(2 h1/r0)+s: 5.026
Bracket ln(R2/r0): 5.441; R2: 23.06 nm
Cap t (nm) | h single (nm) | h dipole (nm) | lower/h1
    10 |  10.15 |  17.67 | 1.167
    30 |  11.40 |  18.52 | 1.310
   100 |  13.14 |  18.79 | 1.511
   300 |  14.91 |  18.82 | 1.714
  1000 |  16.93 |  18.83 | 1.947
  3000 |  18.82 |  18.83 | 2.164
 10000 |  20.89 |  18.83 | 2.165
Crossover cap, full energies: 3017 nm; formula: 3017 nm
Well 10 nm, released work: 4.388 nJ/m
Well bare, single line cost: 3.922 nJ/m
Well with 100 nm cap, single line cost: 5.743 nJ/m
Well with 100 nm cap, dipole cost: 7.297 nJ/m
Largest relaxed fraction h/(h+t), single arrays: 0.091
Misfit, r0/b | h1 (nm) | h2 (nm) | ratio
0.005, 0.25 | 30.41 | 64.67 | 2.126
0.020, 0.25 | 5.54 | 12.11 | 2.185
0.014, 0.50 | 7.16 | 15.83 | 2.211
0.014, 1.00 | 5.51 | 12.66 | 2.298
Anisotropic K: 0.7300 nJ/m; biaxial modulus: 124.0 GPa
Anisotropic h1, h2: 11.08, 23.88 nm; ratio 2.156
Step energy 1.0 J/m2 (rough): h1 9.49 nm, ratio 1.984
Softer layer, cubic biaxial modulus change: -7.0 %
Thermal misfit over 500 K: 1.2e-04, 0.86 % of f
Assumed friction stress: 10 MPa
Crossover cap with friction: 336 nm
Critical thickness there: 19.08 nm
\end{verbatim}
